# Fermi level of a threefold-valley subband in a silicon-carbide channel: a numerical check

```python
# Result under test: for a two-dimensional subband with spin 2 and g valleys,
#   E_F - E0 = kT ln(exp(n/N) - 1),  N = g m kT/(pi hbar^2).
# E_F: Fermi level; E0: subband edge; n: free sheet density;
# m: density-of-states mass per valley; N: thermal sheet density.
# Internal units are eV and nm. Material parameters are rough typical values.
import numpy as np
from scipy import constants as c
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, ndtr, ai_zeros
from mpmath import polylog

h2 = c.hbar**2 / (2 * c.m_e * c.e) * 1e18       # hbar^2/(2 m0), eV nm^2
kb = c.k / c.e
coulomb = c.e / c.epsilon_0 * 1e9             # e^2/epsilon0, eV nm
to_cm2 = 1e14
valleys, mass, temperature = 3, 0.42, 300.0
density = 2e12 / to_cm2
kt = kb * temperature
dos = valleys * mass / (2 * np.pi * h2)
thermal_density = dos * kt
ratio = density / thermal_density


def fermi_offset(n, temp=temperature, g=valleys, m=mass):
    energy = kb * temp
    states = g * m * energy / (2 * np.pi * h2)
    return energy * np.log(np.expm1(n / states))


mu = fermi_offset(density)
edge_occupation = expit(mu / kt)

# Count discrete states in three rotated elliptical valleys.
m1, m2, m_perp = 0.58, 0.31, 0.33
length, window = 1000.0, 0.10
k_line = 2 * np.pi / length * np.arange(-230, 231)
kx, ky = np.meshgrid(k_line, k_line)
counted = 0
for angle in np.deg2rad([0, 60, 120]):
    ku = np.cos(angle) * kx + np.sin(angle) * ky
    kv = -np.sin(angle) * kx + np.cos(angle) * ky
    counted += 2 * np.count_nonzero(h2 * (ku**2 / m1 + kv**2 / m2) < window)
counted_density = counted / length**2
mass_mean = np.sqrt(m1 * m2)
area_density = valleys * mass_mean * window / (2 * np.pi * h2)
assert abs(counted_density / area_density - 1) < 3e-3  # finite box edge error

# Sum Fermi occupations state by state at the derived Fermi level.
length = 200.0
k_line = 2 * np.pi / length * np.arange(-150, 151)
kx, ky = np.meshgrid(k_line, k_line)
energy = h2 * (kx**2 / m1 + ky**2 / (mass**2 / m1))
summed_density = 2 * valleys * expit((mu - energy) / kt).sum() / length**2
assert abs(summed_density / density - 1) < 1e-6

# Solve the filling integral for a chosen density of states.
grid = np.linspace(-0.25, 1.25, 30001)
positive = np.linspace(0, 1.25, 25001)


def solve_filling(energies, states):
    def excess(level):
        return trapezoid(states * expit((level - energies) / kt), energies) - density
    return brentq(excess, -0.4, 0.2, xtol=1e-13)


mu_integral = solve_filling(positive, dos * np.ones_like(positive))
assert abs(mu_integral - mu) < 1e-6
assert abs(-mu * 1000 - 48) < 0.5
assert abs(edge_occupation - (1 - np.exp(-ratio))) < 1e-12
mu_boltzmann = kt * np.log(ratio)
series = kt * (np.log(ratio) + ratio / 2 + ratio**2 / 24)
assert abs(series - mu) < kt * ratio**4 / 2000

# Nonparabolicity and a Gaussian distribution of subband edges.
alpha, spread = 0.3, 0.020
mu_nonparabolic = solve_filling(positive, dos * (1 + 2 * alpha * positive))
mu_broad = solve_filling(grid, dos * ndtr(grid / spread))
assert mu_nonparabolic < mu
assert 0.7 < (mu - mu_broad) / (spread**2 / (2 * kt)) < 1.0


def level_for_subbands(edges):
    edges = np.asarray(edges)
    def excess(level):
        return thermal_density * np.logaddexp(0, (level - edges) / kt).sum() - density
    return brentq(excess, edges[0] - 1, edges[0] + 1, xtol=1e-13)


second_band = 0.10
mu_second = level_for_subbands([0, second_band])

# Hartree well with a hard wall and a constant depletion field.
eps_sic, eps_ox = 9.7, 3.9
depletion = 1.8e12 / to_cm2
dz = 0.05
z = dz * np.arange(1, 801)
z_full = np.r_[0, z]
off_diagonal = -h2 / (m_perp * dz**2) * np.ones(len(z) - 1)


def bound_states(potential):
    diagonal = 2 * h2 / (m_perp * dz**2) + potential
    levels, waves = eigh_tridiagonal(diagonal, off_diagonal,
                                     select='i', select_range=(0, 9))
    return levels, waves / np.sqrt(dz)


slope = coulomb / eps_sic * depletion
potential = slope * z
levels, waves = bound_states(potential)
airy = -ai_zeros(3)[0] * (h2 / m_perp * slope**2) ** (1 / 3)
assert np.allclose(levels[:3], airy, rtol=1e-3)

for iteration in range(150):
    levels, waves = bound_states(potential)
    well_fermi = level_for_subbands(levels)
    populations = thermal_density * np.logaddexp(0, (well_fermi - levels) / kt)
    charge = np.r_[0, waves**2 @ populations]
    inside = cumulative_trapezoid(charge, z_full, initial=0)
    field = coulomb / eps_sic * (depletion + density - inside)
    new_potential = cumulative_trapezoid(field, z_full, initial=0)[1:]
    residual = np.max(np.abs(new_potential - potential))
    if residual < 1e-7:
        break
    potential += 0.4 * (new_potential - potential)
assert residual < 1e-7
# The wall must carry the total electrostatic force on the electrons.
wall_force = h2 / m_perp * np.sum(populations * (waves[0] / dz)**2)
charge_force = coulomb / eps_sic * (depletion * density + density**2 / 2)
assert abs(wall_force / charge_force - 1) < 0.01  # finite-difference slope
mu_well = well_fermi - levels[0]
excited = populations[1:].sum() / density
assert well_fermi > 0 and mu_well < 0
trap_filling = expit(well_fermi / kt)

# Screened exchange in a zero-thickness sheet at the dielectric interface.
half_coulomb = coulomb / (eps_sic + eps_ox)
screening = half_coulomb * dos * edge_occupation
thermal_k = np.sqrt(mass * kt / h2)
dq = 0.002
q = (np.arange(2500) + 0.5) * dq
angles = 2 * np.pi * np.arange(96) / 96


def exchange(k, screen):
    k_squared = k**2 + q[:, None]**2 + 2 * k * q[:, None] * np.cos(angles)
    occupation = expit((mu - h2 * k_squared / mass) / kt).mean(axis=1)
    return -half_coulomb / (2 * np.pi) * np.sum(q / (q + screen) * occupation) * dq


bare_series = half_coulomb / (2 * np.pi) * thermal_k * np.sqrt(np.pi) / 2
bare_series *= float(polylog(0.5, -np.exp(mu / kt)).real)
assert abs(exchange(0, 0) / bare_series - 1) < 1e-5
exchange_zero = exchange(0, screening)
exchange_thermal = exchange(thermal_k, screening)

# Lifetime width, fields, changed temperature and trapped charge.
mobility = 50.0
mass_transport = 2 / (1 / m1 + 1 / m2)
lifetime = mobility * 1e-4 * mass_transport * c.m_e / c.e
half_width = c.hbar / (2 * lifetime * c.e)
field_sic = coulomb / eps_sic * (depletion + density) * 10
field_oxide = field_sic * eps_sic / eps_ox
mu_hot = fermi_offset(density, temp=450)
mu_trapped = fermi_offset(density / 2)
assert mu_hot < mu and mu_trapped < mu


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


print(f"free sheet density: {density*to_cm2:.2e} cm^-2")
show("temperature", temperature, "K", 0)
show("valley degeneracy", valleys, "(number)", 0)
show("density-of-states mass per valley", mass, "m0")
show("thermal energy kT", kt*1000, "meV", 3)
print(f"density of states D: {dos*to_cm2:.4e} eV^-1 cm^-2")
print(f"thermal density N: {thermal_density*to_cm2:.4e} cm^-2")
show("n/N", ratio, "(ratio)", 5)
show("exp(n/N)-1", np.expm1(ratio), "(ratio)", 5)
show("ln(exp(n/N)-1)", mu/kt, "(ratio)", 4)
show("E_F-E0, closed form", mu*1000, "meV")
show("E_F-E0, numerical filling integral", mu_integral*1000, "meV")
print(f"density from k-state sum: {summed_density*to_cm2:.6e} cm^-2")
show("edge occupation", edge_occupation, "(fraction)", 4)
show("E_F-E0, Boltzmann", mu_boltzmann*1000, "meV")
show("E_F-E0 if only one valley counted", fermi_offset(density, g=1)*1000, "meV")
show("rough in-plane mass 1", m1, "m0")
show("rough in-plane mass 2", m2, "m0")
show("geometric mean mass", mass_mean, "m0", 4)
show("E_F-E0 with geometric mean", fermi_offset(density, m=mass_mean)*1000, "meV")
show("ellipse state count / area formula", counted_density/area_density, "(ratio)", 5)
show("rough perpendicular mass", m_perp, "m0")
show("rough SiC relative permittivity", eps_sic, "(ratio)", 1)
show("rough oxide relative permittivity", eps_ox, "(ratio)", 1)
print(f"rough depletion charge: {depletion*to_cm2:.2e} cm^-2")
show("Hartree E0 above interface band edge", levels[0]*1000, "meV", 1)
show("Hartree first subband spacing", (levels[1]-levels[0])*1000, "meV", 1)
show("excited-subband population", excited*100, "percent")
show("E_F-E0 with excited subbands", mu_well*1000, "meV")
show("E_F above interface band edge", well_fermi*1000, "meV", 1)
show("filling of trap at interface band edge", trap_filling, "(fraction)", 3)
show("rough second-band subband offset", second_band*1000, "meV", 0)
show("E_F-E0 with second band, same D", mu_second*1000, "meV")
show("rough nonparabolicity", alpha, "eV^-1", 1)
show("E_F-E0 with nonparabolicity", mu_nonparabolic*1000, "meV")
show("rough Gaussian edge spread", spread*1000, "meV", 0)
show("E_F minus mean edge with spread", mu_broad*1000, "meV")
show("rough free-carrier mobility", mobility, "cm2/Vs", 0)
show("transport mass", mass_transport, "m0", 3)
show("scattering time", lifetime*1e15, "fs")
show("lifetime half-width", half_width*1000, "meV", 1)
show("screened exchange at k=0", exchange_zero*1000, "meV")
show("thermal wave number", thermal_k, "nm^-1", 3)
show("screened exchange at thermal k", exchange_thermal*1000, "meV")
show("E_F-E0 at 450 K, same free density", mu_hot*1000, "meV")
show("E_F-E0 at 300 K, half charge trapped", mu_trapped*1000, "meV")
show("SiC field at interface", field_sic, "MV/cm")
show("oxide field, no interface charge", field_oxide, "MV/cm")
print("done: every assertion held")
```

Running it gives:

```
free sheet density: 2.00e+12 cm^-2
temperature: 300 K
valley degeneracy: 3 (number)
density-of-states mass per valley: 0.42 m0
thermal energy kT: 25.852 meV
density of states D: 5.2634e+14 eV^-1 cm^-2
thermal density N: 1.3607e+13 cm^-2
n/N: 0.14698 (ratio)
exp(n/N)-1: 0.15833 (ratio)
ln(exp(n/N)-1): -1.8430 (ratio)
E_F-E0, closed form: -47.65 meV
E_F-E0, numerical filling integral: -47.65 meV
density from k-state sum: 2.000000e+12 cm^-2
edge occupation: 0.1367 (fraction)
E_F-E0, Boltzmann: -49.57 meV
E_F-E0 if only one valley counted: -15.26 meV
rough in-plane mass 1: 0.58 m0
rough in-plane mass 2: 0.31 m0
geometric mean mass: 0.4240 m0
E_F-E0 with geometric mean: -47.91 meV
ellipse state count / area formula: 1.00001 (ratio)
rough perpendicular mass: 0.33 m0
rough SiC relative permittivity: 9.7 (ratio)
rough oxide relative permittivity: 3.9 (ratio)
rough depletion charge: 1.80e+12 cm^-2
Hartree E0 above interface band edge: 178.6 meV
Hartree first subband spacing: 99.3 meV
excited-subband population: 2.38 percent
E_F-E0 with excited subbands: -48.32 meV
E_F above interface band edge: 130.2 meV
filling of trap at interface band edge: 0.994 (fraction)
rough second-band subband offset: 100 meV
E_F-E0 with second band, same D: -48.26 meV
rough nonparabolicity: 0.3 eV^-1
E_F-E0 with nonparabolicity: -48.09 meV
rough Gaussian edge spread: 20 meV
E_F minus mean edge with spread: -54.11 meV
rough free-carrier mobility: 50 cm2/Vs
transport mass: 0.404 m0
scattering time: 11.49 fs
lifetime half-width: 28.7 meV
screened exchange at k=0: -3.17 meV
thermal wave number: 0.534 nm^-1
screened exchange at thermal k: -2.80 meV
E_F-E0 at 450 K, same free density: -88.16 meV
E_F-E0 at 300 K, half charge trapped: -66.53 meV
SiC field at interface: 0.71 MV/cm
oxide field, no interface charge: 1.76 MV/cm
done: every assertion held
```
